# How maximum capacitor charge scales with permittivity when breakdown limits it

## Question

A parallel-plate capacitor is charged until its dielectric is about to break down. Raising the relative permittivity $k$ lets a given field hold more charge on the plates, but materials of higher permittivity tend to break down at lower fields. Suppose that the breakdown field falls as the inverse square root of $k$. How does the largest charge per plate area then depend on $k$, and how does a dielectric with $k=20$ compare with silica? Does the answer survive in a gate stack, where a thin silica layer often lies beneath the high-permittivity film?

## Answer

### The charge that a field can hold

The charge density meant here is the free charge per area $\sigma$ on the positive plate, the charge delivered by the external circuit. The plates are wide compared with their separation, so the field between them is uniform and edge fields can be neglected. The dielectric contains no trapped charge.

Place a flat closed box around a piece of the positive plate's inner surface, of area $A$. One face lies inside the metal, where the static field is zero. The other lies in the dielectric, where the displacement field $D$ points away from the positive plate, along the outward normal of that face. The side walls contribute nothing, because the field runs parallel to them. Gauss's law for free charge then reads

$$
DA=\sigma A,\qquad\text{so}\qquad \sigma=D .
$$

The displacement is $D=\varepsilon_0E+P$, where $E$ is the electric field and $P$ the polarization. For a linear dielectric $P=\varepsilon_0(k-1)E$, and therefore

$$
\sigma=\varepsilon_0E+\varepsilon_0(k-1)E=\varepsilon_0kE. \tag{1}
$$

The two terms show why permittivity helps. The dielectric surface facing the positive plate carries a bound charge $-P$ per area. This cancels most of the free charge as a source of field, leaving $\sigma-P=\varepsilon_0E$. At $k=20$, one twentieth of the free charge remains uncancelled. The plate can therefore hold twenty times the charge that the same field would allow in vacuum.

Equation (1) does not contain the film thickness. Thickness determines the voltage needed to reach a given field, but not the charge that accompanies that field.

### Inserting the breakdown law

Let $E_b(k)$ be the breakdown field, treated as a sharp limit. Silica, with permittivity $k_s$ and breakdown field $E_s$, serves as the reference. The assumed law is

$$
E_b(k)=E_s\left(\frac{k}{k_s}\right)^{-1/2}. \tag{2}
$$

This is an empirical trend taken as given. Writing it with silica as the reference also assumes that silica and the other material lie on the same curve, with a common prefactor.

The maximum charge density $\sigma_m$ follows by setting $E=E_b$ in equation (1), provided that $k$ keeps its low-field value up to breakdown:

$$
\sigma_m(k)=\varepsilon_0kE_s\left(\frac{k}{k_s}\right)^{-1/2}.
$$

To separate the reference value from the scaling, write $k=k_s(k/k_s)$. The powers of $k/k_s$ combine as $1-\tfrac12=\tfrac12$, giving

$$
\sigma_m(k)=\varepsilon_0k_sE_s\left(\frac{k}{k_s}\right)^{1/2}. \tag{3}
$$

The prefactor is the maximum charge density of silica, $\sigma_s=\varepsilon_0k_sE_s$. Hence

$$
\frac{\sigma_m(k)}{\sigma_s}=\left(\frac{k}{k_s}\right)^{1/2}. \tag{4}
$$

The maximum charge grows as the square root of permittivity. One full power of $k$ comes from polarization, and half a power is lost to the lower breakdown field. Doubling the maximum charge requires four times the permittivity.

### Permittivity 20 against silica

For silica take the customary value $k_s=3.9$. The permittivity ratio is

$$
\frac{k}{k_s}=\frac{20}{3.9}=5.128,
$$

and its square root gives the gain in charge:

$$
\frac{\sigma_m(20)}{\sigma_s}=\sqrt{5.128}=2.265.
$$

The estimate is thus a gain of about 2.3. At equal field the gain would have been 5.1, but the breakdown field has dropped to $5.128^{-1/2}=0.4416$ of its value in silica. The product $5.128\times0.4416$ returns 2.265.

The ratio does not depend on $E_s$, but absolute charges do. A rough size for the breakdown field of silica is $E_s=1$ V/nm. Volts, nanometres and elementary charges $e$ suit a gate capacitor, and in these units $\varepsilon_0=0.05526\ e/(\mathrm{V\,nm})$. For silica,

$$
\sigma_s=0.05526\times3.9\times1=0.2155\ e/\mathrm{nm^2},
$$

or about 3.5 µC/cm². For the other dielectric the breakdown field is 0.4416 V/nm, so

$$
\sigma_m(20)=0.05526\times20\times0.4416=0.488\ e/\mathrm{nm^2},
$$

or about 7.8 µC/cm². The extra digits are kept so that the arithmetic can be followed. Since $E_s$ is rough, the absolute densities are no better than about 0.2 and 0.5 $e/\mathrm{nm^2}$. In more pictorial terms, silica at its limit holds one elementary charge on roughly every 5 nm² of plate, and the material with $k=20$ holds one on roughly every 2 nm².

### What the square-root law says about energy

The assumed law has a simple energetic reading. Let the film have thickness $t$, so that the voltage is $V=Et$. Moving a further charge $d\sigma$ per area from one plate to the other takes work $V\,d\sigma=Et\,d\sigma$ per area. Dividing by $t$ gives the work per volume, $E\,d\sigma$. With $k$ constant, equation (1) gives $d\sigma=\varepsilon_0k\,dE$, and the stored energy density is

$$
u=\int_0^E\varepsilon_0kE'\,dE'=\frac12\varepsilon_0kE^2. \tag{5}
$$

At breakdown, equation (2) gives $E_b^2=E_s^2k_s/k$. The permittivity cancels:

$$
u_b=\frac12\varepsilon_0k\,E_s^2\frac{k_s}{k}
=\frac12\varepsilon_0k_sE_s^2. \tag{6}
$$

For the numbers above,

$$
u_b=\tfrac12\times0.2155\times1=0.108\ \mathrm{eV/nm^3}
$$

in both materials. The argument also runs backwards. If every material failed at the same energy density $u_b$, equation (5) would give $E_b=\sqrt{2u_b/(\varepsilon_0k)}$, which is the inverse-square-root law.

The two statements are therefore equivalent for linear dielectrics. This does not establish that stored energy causes breakdown. Equation (6) restates the trend in other variables, and a microscopic mechanism would need a separate argument.

There is a practical consequence, however. Within this law a higher permittivity raises the maximum charge but not the maximum energy per volume. The charge rises by $(k/k_s)^{1/2}$ while the field falls by the same factor, and the energy density $\tfrac12\sigma E$ stays where it was.

### Where the gain appears: capacitance or voltage

The capacitance per area is $C=\sigma/V=\varepsilon_0k/t$, and the breakdown voltage is $V_b=E_bt$. Their product is $\sigma_m$ for any thickness. How the gain of 2.265 divides between the two factors depends on what is held fixed in the comparison.

**Equal physical thickness.** The capacitance rises by $k/k_s=5.128$, while the breakdown voltage falls by the factor 0.4416. For films 5 nm thick, silica withstands

$$
1\ \mathrm{V/nm}\times5\ \mathrm{nm}=5\ \mathrm V,
$$

whereas the film with $k=20$ withstands

$$
0.4416\ \mathrm{V/nm}\times5\ \mathrm{nm}=2.21\ \mathrm V.
$$

The maximum charge is larger although the permitted voltage is smaller.

**Equal capacitance.** Gate dielectrics are often compared at equal equivalent oxide thickness $t_{eq}$, the thickness of silica that would give the same capacitance. Equating $\varepsilon_0k/t$ and $\varepsilon_0k_s/t_{eq}$ gives

$$
t=t_{eq}\frac{k}{k_s}.
$$

The breakdown voltage is then

$$
V_b=E_bt
=E_s\left(\frac{k}{k_s}\right)^{-1/2}t_{eq}\frac{k}{k_s}
=E_st_{eq}\left(\frac{k}{k_s}\right)^{1/2}. \tag{7}
$$

For $t_{eq}=1$ nm, the film with $k=20$ is 5.13 nm thick and withstands 2.26 V, against 1 V for silica. Both have a capacitance of 0.2155 $e/(\mathrm{V\,nm^2})$. The whole gain in charge now comes from the higher permitted voltage. If the circuit supplies no more than 1 V, the two capacitors hold the same charge, but the thicker film has a larger margin against breakdown. In a real gate it can also reduce tunnelling leakage, which this model leaves out.

### How firm is the factor 2.3?

The exponent one half is an approximate description of a trend. Replace it by a general exponent $s$:

$$
E_b(k)=E_s\left(\frac{k}{k_s}\right)^{-s}.
$$

Multiplication by $\varepsilon_0k=\varepsilon_0k_s(k/k_s)$ gives

$$
\frac{\sigma_m(k)}{\sigma_s}=\left(\frac{k}{k_s}\right)^{1-s}. \tag{8}
$$

For $s=0.4$ the gain at $k=20$ is $5.128^{0.6}=2.67$. For $s=0.6$ it is $5.128^{0.4}=1.92$. A shift of 0.1 in the exponent therefore changes the estimate by 15 to 18 per cent relative to 2.265. A gain of about two is a safer reading than a second decimal place.

The limiting cases locate the balance between the two effects. At $s=0$ the breakdown field is the same in all materials, and charge grows in proportion to $k$. At $s=1$ the loss of field cancels the gain from polarization, and the maximum charge no longer depends on permittivity. For $s>1$ a higher permittivity would reduce it.

An individual material may also lie off the common curve. If its breakdown field is $c$ times the value given by equation (2), equation (1) multiplies its maximum charge by $c$ as well. The gain becomes $2.265\,c$ and disappears when $c=0.4416$.

Reliability enters in the same way. Breakdown is statistical and depends on time under stress, area, temperature and film quality, so a device is operated at some fraction $f$ of its nominal breakdown field. If the fractions are $f$ for the material with $k=20$ and $f_s$ for silica, the usable charges have the ratio

$$
\frac{f\,\sigma_m(20)}{f_s\,\sigma_s}=2.265\,\frac{f}{f_s}.
$$

The factor 2.265 carries over to safe operation if both materials need the same derating. If the material with $k=20$ needs a stronger reduction, the gain shrinks, and it is gone once $f/f_s$ falls to 0.4416.

Finally, the permittivity may change with field. Let $k_d(E)=\varepsilon_0^{-1}\,dD/dE$ be the differential permittivity. If the material has no remanent polarization, $D$ vanishes at zero field. Since $\sigma=D$, the maximum charge is then

$$
\sigma_m=\varepsilon_0\int_0^{E_b}k_d(E)\,dE.
$$

If $k_d$ decreases as the field rises, this integral is smaller than $\varepsilon_0k_d(0)E_b$. Using the low-field permittivity in equation (3) then overestimates the charge.

### A silica layer in the stack

Now place two dielectrics in series: silica of thickness $t_s$ and a film of permittivity $k$ and thickness $t_h$. If no sheet charge sits at their interface, Gauss's law applied to a thin box across it gives the same $D$ on both sides. Each layer therefore sees the plate charge density $\sigma$, and the field in layer $i$ is

$$
E_i=\frac{\sigma}{\varepsilon_0k_i}. \tag{9}
$$

Layer $i$ remains intact as long as $E_i<E_b(k_i)$. Multiplying by $\varepsilon_0k_i$, which is positive, turns this condition into $\sigma<\varepsilon_0k_iE_b(k_i)$. The right-hand side is the maximum charge density $\sigma_m(k_i)$ of that layer on its own. All layers are intact while $\sigma$ lies below the smallest of these values, so the first failure begins at

$$
\sigma_{\text{stack}}=\min_i\sigma_m(k_i). \tag{10}
$$

For the square-root law $\sigma_m$ increases with $k$. The minimum then belongs to the layer of lowest permittivity, here silica, even though silica has the highest breakdown field. It also carries the highest actual field, and that field rises more steeply with falling $k$ (as $1/k$) than the breakdown field does (as $1/\sqrt k$).

The stack therefore starts to fail at $\sigma_s$, and the gain of 2.265 is gone. Within this model the layer thicknesses do not matter, because they do not appear in equation (10). The model does assume that even a very thin layer has the permittivity and breakdown field assigned to silica.

Take 1 nm of silica and 4 nm of the film with $k=20$. At the first failure the silica field is 1 V/nm and the charge density is 0.2155 $e/\mathrm{nm^2}$. Equation (9) gives the field in the other layer:

$$
E_h=\frac{0.2155}{0.05526\times20}=0.195\ \mathrm{V/nm}.
$$

This is $0.195/0.4416=0.44$ of that layer's own breakdown field, so more than half of its strength is unused. The total voltage is

$$
V=1\times1+0.195\times4=1.78\ \mathrm V.
$$

A pure silica film with the capacitance of this stack would have the thickness

$$
t_{eq}=t_s+t_h\frac{k_s}{k}
=1+4\times\frac{3.9}{20}=1.78\ \mathrm{nm},
$$

and would also fail at 1.78 V. The agreement is general when silica fails first. The stack voltage is then

$$
V=\frac{\sigma_s}{\varepsilon_0}\left(\frac{t_s}{k_s}+\frac{t_h}{k}\right)
=\frac{\sigma_s}{\varepsilon_0k_s}\,t_{eq}=E_st_{eq}.
$$

At equal capacitance, the stack thus gains neither charge nor voltage over pure silica before its first layer fails.

### After the first layer fails

Failure of the silica layer need not mean failure of the whole stack. As a simple limiting model, let the broken silica become a conductor while the voltage is held fixed. Charge then collects at the internal interface, $D$ is no longer continuous there, and the whole voltage falls across the remaining film. Its field rises from 0.195 V/nm to

$$
\frac{1.78\ \mathrm V}{4\ \mathrm{nm}}=0.445\ \mathrm{V/nm}.
$$

This lies less than one per cent above the film's assumed limit of 0.4416 V/nm, too close for a rough model to decide whether the film survives.

The general condition shows which stacks are vulnerable. With $q=(k_s/k)^{1/2}$, the voltage at the first failure is $E_s(t_s+q^2t_h)$, and the film's breakdown field is $qE_s$. The film fails in turn if

$$
\frac{E_s(t_s+q^2t_h)}{t_h}>qE_s,
\qquad\text{that is,}\qquad
\frac{t_s}{t_h}>q-q^2. \tag{11}
$$

For $q=0.4416$ the right-hand side is 0.247, while the example has $t_s/t_h=0.25$. A relatively thicker silica layer passes on enough voltage to break the second film at once. With a thinner one, the second film can hold for a time, but the capacitor has already been damaged and its capacitance has changed. The thicknesses, which had no influence on the charge at first failure, do influence what follows it.

The factor of about 2.3 thus belongs to a single uniform dielectric. To keep it in a stack without charge at the internal interfaces, every layer must be able to carry the larger displacement, and a silica layer that obeys the same breakdown law cannot.
